# Integrating the quantum Vlasov equations through an exponential cancellation

A field pulse of peak strength $1.0\times10^{7}$ V/Å and duration $c\tau=0.04$ Å drives the occupation of the electron mode whose kinetic momentum vanishes at the pulse maximum up to $3.63\times10^{-4}$ and leaves it at $1.70\times10^{-14}$. A fourth-order Runge–Kutta (RK4) run with step $0.008\,\tau$ returns a final occupation whose error is 14 times the exact value. The two auxiliary variables of the same run give it to 0.2%. A conserved norm shows how the two readouts can differ so much; the small error of the second is observed and only partly derived.

## Modes and the three equations

The field $E(t)$ points along $z$, is homogeneous, classical and prescribed (no back-reaction, no photon emission), and vanishes as $t\to\pm\infty$. Atomic units are used, $c=1/\alpha_{\rm fs}$. With $\dot A=-E$ and electron charge $-1$, the canonical momentum is conserved and the kinetic momentum $P=p_\parallel+A$ obeys $\dot P=-E$. The Dirac Hamiltonian of one mode is
$$H=cP\alpha_z+\varepsilon M,\quad M=\frac{c\,\boldsymbol\alpha_\perp\!\cdot\mathbf p_\perp+\beta_D c^2}{\varepsilon},\quad \varepsilon^2=c^4+c^2p_\perp^2 .$$
The Dirac matrices anticommute and square to one, so $M^2=1$ and $M\alpha_z=-\alpha_zM$. If $\chi_1,\chi_2$ span the $+1$ eigenspace of $\alpha_z$, then $M\chi_j$ has eigenvalue $-1$, and on each constant pair $(\chi_j,M\chi_j)$ one has $\alpha_z=\sigma_z$, $M=\sigma_x$. The problem is two copies (two spin states) of
$$H=\omega(\cos\theta\,\sigma_z+\sin\theta\,\sigma_x),\quad \omega^2=\varepsilon^2+c^2P^2,\quad \tan\theta=\frac{\varepsilon}{cP}.$$
Differentiating the last relation gives $\dot\theta=-\varepsilon c\dot P/\omega^2=cE\varepsilon/\omega^2\equiv Q$.

The eigenvectors $|+\rangle=(\cos\frac\theta2,\sin\frac\theta2)$ and $|-\rangle=(-\sin\frac\theta2,\cos\frac\theta2)$ have energies $\pm\omega$ and obey $\partial_t|\pm\rangle=\pm\frac Q2|\mp\rangle$. Write $\psi=\alpha e^{i\Theta}|-\rangle+\beta e^{-i\Theta}|+\rangle$ with $\dot\Theta=\omega$. In $i\dot\psi=H\psi$ the derivatives of the phases cancel $H\psi$, and the remainder, projected on $|+\rangle$ and $|-\rangle$, gives the Bogoliubov equations
$$\dot\beta=\tfrac Q2e^{2i\Theta}\alpha,\qquad \dot\alpha=-\tfrac Q2e^{-2i\Theta}\beta,\qquad \alpha(t_0)=1,\ \beta(t_0)=0 .$$
The field operator is $b_{\rm in}\psi^{(+)}+d^\dagger_{\rm in}\psi$. Its projection on $|+\rangle$ defines $b(t)$, in which $d^\dagger_{\rm in}$ has a coefficient of modulus $|\beta|$. Since $b_{\rm in}|0\rangle=0$, $\langle b^\dagger b\rangle=|\beta|^2$.

Define $f=|\beta|^2$, $g=u+iv=2\alpha\beta^*e^{2i\Theta}$ and $W=2\omega$. Then $\dot f=2\,{\rm Re}(\beta^*\dot\beta)=Q\,{\rm Re}(\alpha\beta^*e^{2i\Theta})=Qu/2$. The product rule gives $\dot g=2[-\frac Q2|\beta|^2+\frac Q2|\alpha|^2]+iWg$, and unitarity gives $|\alpha|^2-|\beta|^2=1-2f$. Real and imaginary parts yield
$$\dot f=\tfrac12Qu,\qquad \dot u=Q(1-2f)-Wv,\qquad \dot v=Wu,$$
with $f=u=v=0$ at $t_0$.

The converse also holds. The system is linear with continuous coefficients, so its solution is unique and equals the triple built from $\psi$. With $c_\pm=\langle\pm|\psi\rangle$, the projector $|\psi\rangle\langle\psi|$ has entries $|c_+|^2=f$, $|c_-|^2=1-f$, $c_-c_+^*=g/2$, so the triple fixes $\psi$ up to a global phase. Multiplying the equation for $g$ by $e^{-2i\Theta}$ and integrating gives the memory form
$$u(t)=\int_{t_0}^{t}Q(t')\,[1-2f(t')]\cos 2[\Theta(t)-\Theta(t')]\,dt' ,$$
which costs $O(N^2)$ on $N$ time points if the integral is redone at each point. The kernel is separable, $\cos2[\Theta(t)-\Theta(t')]={\rm Re}\,[e^{2i\Theta(t)}e^{-2i\Theta(t')}]$, so a running sum reduces this to $O(N)$, which is the cost of the three equations.

With $w=1-2f$ the first equation reads $\dot w=-Qu$, so $\mathbf r=(u,v,w)$ obeys $\dot{\mathbf r}=(0,Q,W)\times\mathbf r$. This is a rotation, and $\mathcal N=u^2+v^2+w^2=1$. The numerical check compares the $4\times4$ Dirac evolution, the Bogoliubov equations and the three equations to $10^{-8}$, and the memory integral to $10^{-6}$, on an asymmetric strong pulse that ends at $f=0.52103$.

## An exact benchmark

For $E=E_0\,{\rm sech}^2s$, $s=t/\tau$, one has $P=p_\parallel-E_0\tau\tanh s$. The components of $\psi$ obey $i\dot a=cPa+\varepsilon b$, $i\dot b=\varepsilon a-cPb$. Applying $i\partial_t+cP$ to $(i\partial_t-cP)a=\varepsilon b$ gives $\ddot a+(\omega^2+ic\dot P)a=0$. Put $x=(1+\tanh s)/2$, $D=x(1-x)\partial_x=\frac12\partial_s$, $\lambda=cE_0\tau^2$, $\mu=\tau\omega(-\infty)/2$, $\nu=\tau\omega(+\infty)/2$. The quantity $\tau^2\omega^2$ is quadratic in $x$ with leading coefficient $4\lambda^2$ and end values $4\mu^2,4\nu^2$, and ${\rm sech}^2s=4x(1-x)$, so
$$D^2a+[\mu^2(1-x)+\nu^2x-(\lambda^2+i\lambda)x(1-x)]\,a=0 .$$
The negative-energy in-state behaves as $e^{+2i\mu s}\simeq x^{i\mu}$. Set $a=x^{i\mu}(1-x)^{i\nu}F$. Then $D\to D+L$ with $L=i\mu(1-x)-i\nu x$, and with $\sigma=\mu+\nu$ the terms $DL+L^2+\mu^2(1-x)+\nu^2x$ add to $x(1-x)(\sigma^2-i\sigma)$. Division by $x(1-x)$ leaves
$$x(1-x)F''+[C-(1+A_1+B_1)x]F'-A_1B_1F=0,$$
with $A_1=i(\sigma+\lambda)$, $B_1=1+i(\sigma-\lambda)$, $C=1+2i\mu$, and $F(0)=1$.

Near $x=1$, $F\to K+K'(1-x)^{C-A_1-B_1}$, and $K$ multiplies $(1-x)^{i\nu}\simeq e^{-2i\nu s}$, the positive-energy wave. For ${\rm Re}(C-A_1-B_1)>0$, $K=F(1)$, and Euler's integral $F=\frac{\Gamma(C)}{\Gamma(B_1)\Gamma(C-B_1)}\int_0^1\xi^{B_1-1}(1-\xi)^{C-B_1-1}(1-x\xi)^{-A_1}d\xi$ becomes a beta function at $x=1$. The result $K=\Gamma(C)\Gamma(C-A_1-B_1)/[\Gamma(C-A_1)\Gamma(C-B_1)]$ continues analytically in the parameters to $C-A_1-B_1=-2i\nu$. Here $C-A_1=1-iY$ and $C-B_1=iZ$, with $Y=\lambda-\mu+\nu$, $Z=\lambda+\mu-\nu$. From $|\Gamma(iy)|^2=\pi/(y\sinh\pi y)$ and $|\Gamma(1+iy)|^2=\pi y/\sinh\pi y$,
$$|K|^2=\frac{\mu Z}{\nu Y}\,\frac{\sinh\pi Y\sinh\pi Z}{\sinh2\pi\mu\,\sinh2\pi\nu}.$$
Let $k_\mp=c\tau P(\mp\infty)/2$, so $\lambda=k_--k_+$. The squared upper components of the in- and out-spinors are $\sin^2\frac{\theta_-}2=\frac{\mu-k_-}{2\mu}$ and $\cos^2\frac{\theta_+}2=\frac{\nu+k_+}{2\nu}$, so $f(\infty)=|K|^2\,\nu(\mu-k_-)/[\mu(\nu+k_+)]$. With $m_1=\mu+k_-$, $m_2=\nu+k_+$ and $m^2=\mu^2-k_-^2=\nu^2-k_+^2=\varepsilon^2\tau^2/4$, one finds $Z=m_1-m_2$, $Y=m^2/m_2-m^2/m_1=m^2Z/(m_1m_2)$ and $\mu-k_-=m^2/m_1$. The prefactors multiply to one:
$$f(\infty)=\frac{\sinh\pi(\lambda+\mu-\nu)\,\sinh\pi(\lambda-\mu+\nu)}{\sinh2\pi\mu\,\sinh2\pi\nu}.$$

The example takes the round parameters of the opening and canonical momentum $\mathbf p=0$; the kinetic momentum then runs from $+0.783\,mc$ through zero at the pulse maximum to $-0.783\,mc$. The reduced Compton length $3.861593\times10^{-3}$ Å gives $c^2\tau=0.04/0.003861593=10.35842$. The impulse is $cE_0\tau=400000$ eV against $mc^2=510999$ eV, so $\lambda=10.35842\times400000/510999=8.10837$ and $2\mu=2\nu=\sqrt{10.35842^2+8.10837^2}=13.15456$. All arguments are large, so $\ln f=-2\pi(2\mu-\lambda)=-2\pi\times5.04619=-31.706$ and $f(\infty)=1.699\times10^{-14}$. For $p_\parallel=0$ and $\lambda\gg\varepsilon\tau$, expanding the root gives $2\pi(2\mu-\lambda)\to\pi\varepsilon^2/(cE_0)$, the constant-field exponent. Here the Keldysh parameter $\gamma=c^2\tau/\lambda=1.2775$ is not small, and $f(\infty)$ exceeds the constant-field value $8.82\times10^{-19}$ by $1.9\times10^4$.

## The cancellation and the readout

Rewrite the equation for $g$ as $g=i(Qw-\dot g)/W$. For $Q\ll W$, slowly varying coefficients and $w\approx1$, iteration gives
$$g=i\phi+\frac{\dot\phi}{W}-\frac iW\frac{d}{dt}\frac{\dot\phi}{W}+\dots,\qquad\phi=Q/W .$$
Every term vanishes with the field, so $f(\infty)$ lies beyond all orders of this series, while $f(t)\approx|g|^2/4\approx(Q/2W)^2$ in between. At $s=0$, $Q=E_0/c$ and $W=2c^2$, so with $E_c=c^3$ the peak is $(E_0/4E_c)^2=(0.075569/4)^2=3.569\times10^{-4}$. From $\phi\propto{\rm sech}^2s\,(1+\gamma^{-2}\tanh^2s)^{-3/2}\approx1-(1+\frac32\gamma^{-2})s^2$, the third term raises $|g|$ by the fraction $(2+3\gamma^{-2})/(W\tau)^2=3.838/20.7168^2=0.9\%$, hence $f$ by 1.8%; the computed peak $3.633\times10^{-4}$ lies 1.8% above the leading value. It is $2.1\times10^{10}$ times $f(\infty)$.

A numerical solution offers two values of $f$: the integrated variable $f_{\rm dir}$, and the root of $(1-2f)^2=1-|g|^2$,
$$f_{\rm inv}=\tfrac12\left(1-\sqrt{1-|g|^2}\right)=\frac{|g|^2}{2\left(1+\sqrt{1-|g|^2}\right)},\qquad f<\tfrac12 .$$
The second form avoids subtracting nearly equal numbers. Subtracting the defining relations gives $(1-2f_{\rm dir})^2-(1-2f_{\rm inv})^2=\mathcal N-1$, so for small $f$, $f_{\rm dir}-f_{\rm inv}\approx(1-\mathcal N)/4$. A norm drift enters $f_{\rm dir}$ additively: the error $14.37\times1.70\times10^{-14}=2.4\times10^{-13}$ corresponds to $1-\mathcal N\approx10^{-12}$. An error in $|g|$ enters $f_{\rm inv}\approx|g|^2/4$ as $\delta f=\sqrt f\,\delta|g|$, a relative error $2\delta|g|/|g|$ with $|g(\infty)|=2.607\times10^{-7}$.

## Window error and superadiabatic frames

For $w\approx1$ the equation for $g$ is linear with a source, and its homogeneous solutions have constant modulus. Starting from $g=0$ where the adiabatic value is $iQ/W$ adds a homogeneous piece of modulus $|Q/W|$ that survives to the end. A start at $s=-4$ leaves $|g|=2.451\times10^{-5}$ against $Q/W=2.476\times10^{-5}$. Stopping early leaves the adiabatic piece of the end point. With $d=(|Q/W|_{\rm start}+|Q/W|_{\rm end})/|g(\infty)|$, the relative error of $f$ is bounded at leading adiabatic order by $2d+d^2$.

Both the peak and $d$ shrink if the basis follows the precession axis $(0,Q,W)$. Let $Q=W_1\sin\varphi$, $W=W_1\cos\varphi$, and rotate: $v_1=v\cos\varphi-w\sin\varphi$, $w_1=v\sin\varphi+w\cos\varphi$. Then
$$\dot u=Qw-Wv=-W_1v_1,$$
$$\dot v_1=(W\cos\varphi+Q\sin\varphi)u-\dot\varphi w_1=W_1u-\dot\varphi w_1,$$
$$\dot w_1=(W\sin\varphi-Q\cos\varphi)u+\dot\varphi v_1=\dot\varphi v_1 .$$
Relabelling $U=-v_1$, $V=u$ gives $\dot U=\dot\varphi w_1-W_1V$, $\dot V=W_1U$, $\dot w_1=-\dot\varphi U$, the original equations. The step repeats:
$$W_{n+1}=\sqrt{W_n^2+Q_n^2},\qquad Q_{n+1}=\frac{W_n\dot Q_n-\dot W_nQ_n}{W_n^2+Q_n^2},$$
the second being the derivative of $\arctan(Q_n/W_n)$. If $E$ and its derivatives vanish asymptotically, $\varphi_n\to0$ and the map becomes $g\to ig$, $w\to w$, so $f(\infty)$ is the same in all frames. The value $f_n(t)$ during the pulse depends on $n$ and is not a pair number. In the early Sauter tail $W$ is constant and $Q_n\propto e^{2s}$, so $Q_{n+1}/Q_n=2/(W\tau)=2/26.3091=0.07602$. Four frames gain $0.07602^4=3.3\times10^{-5}$, as much as widening the window by $5.2\,\tau$ at each end.

## The scheme

Frame $n$ needs $n+1$ derivatives of $P$. They are carried as Taylor coefficients at each grid point. Matching powers in $q=ab$, $qb=a$ and $q^2=a$ gives
$$(ab)_i=\sum_{j=0}^ia_jb_{i-j},\qquad (a/b)_i=\frac1{b_0}\Big(a_i-\sum_{j=1}^ib_jq_{i-j}\Big),$$
$$(\sqrt a)_i=\frac1{2q_0}\Big(a_i-\sum_{j=1}^{i-1}q_jq_{i-j}\Big),\qquad(\dot a)_i=(i+1)a_{i+1}.$$
For $\eta=\tanh s$, $\eta'=1-\eta^2$ gives $\eta_1={\rm sech}^2s$ and $(i+1)\eta_{i+1}=-(\eta^2)_i$ for $i\ge1$.

```
input: P(t), eps, window [a,b], step h, frame n
grid: t_j = a + j*h/2, j = 0..2N, N = (b-a)/h
k  = Taylor coefficients of c*P, orders 0..n+1
o2 = eps^2 + k*k
Q  = -eps*deriv(k)/o2 ;  W = 2*sqrt(o2)
repeat n times:
    d = W*W + Q*Q
    Q, W = (W*deriv(Q) - deriv(W)*Q)/d, sqrt(d)
keep order 0 of Q, W
f = u = v = 0
for j = 0, 2, ..., 2N-2:
    RK4 step with (Q,W) at j, j+1, j+1, j+2
G = u*u + v*v
f_inv = G/(2*(1 + sqrt(1 - G)))
r = f_inv if f < 1/2 else 1 - f_inv
return r, or f itself if f is close to 1/2;  report f - r
```

The variable carried is $f$, because $w=1-2f$ has a double-precision resolution near $10^{-16}$, and the accumulated rounding would spoil the direct value. The invariant value is read from $g$ and hardly depends on this choice. Tabulation costs $O(n^3)$ operations per point and mode ($n$ frames, $O(n^2)$ per series product), stepping costs $4N$ evaluations, and modes are independent and vectorize.

## Stability and step error

Where $Q=0$, a step multiplies $g$ by $R(iy)$, $y=Wh$, $R(z)=1+z+z^2/2+z^3/6+z^4/24$. Then
$$|R|^2=\left(1-\tfrac{y^2}2+\tfrac{y^4}{24}\right)^2+\left(y-\tfrac{y^3}6\right)^2=1-\tfrac{y^6}{72}+\tfrac{y^8}{576},$$
because the $y^2$ terms cancel, $\frac14+\frac1{12}-\frac13=0$ and $\frac1{36}-\frac1{24}=-\frac1{72}$. Stability requires $y^2\le8$ for the fastest mode. Accuracy requires more: over a field-free time $T$, $f_{\rm inv}$ loses the fraction $TW^6h^5/72$. For $y=0.21047$ the loss is $1.20\times10^{-6}$ per step, and 1000 extra tail steps change $f_{\rm inv}$ by $-1.200\times10^{-3}$, as predicted. A window that ends later than $d$ demands therefore costs accuracy; an earlier start does not, because $g\approx0$ there.

Errors relative to the exact $f(\infty)$ in frame 0 on $|s|<16$:

| $h/\tau$ | $f_{\rm dir}$ | $f_{\rm inv}$ |
|---|---|---|
| 0.008 | $+14.4$ | $-2.13\times10^{-3}$ |
| 0.004 | $+0.449$ | $-6.25\times10^{-5}$ |
| 0.002 | $+0.0140$ | $-1.67\times10^{-6}$ |

Over these steps the errors fall by 32 and by 34 to 37 per halving. For $f_{\rm inv}$ the $h^5$ damping has the observed sign and size: 2000 steps from $s=0$ at the asymptotic $W$ would lose $2.4\times10^{-3}$. Subtracting the damping $h^5\int_0^{16\tau}W^6dt/72$ leaves a positive remainder, $8.8\times10^{-6}$ at $h=0.004\,\tau$, that falls by about 16 per halving. The step error of $f_{\rm inv}$ is therefore of fourth order as $h\to0$, and the two terms cancel near $h=5\times10^{-4}\,\tau$. At that step each term is about $2\times10^{-9}$, below the window error of about $10^{-8}$ left by $|s|<16$, which then sets the total error. That $f_{\rm inv}$ has a small relative error at all, although $|g|$ peaks near $2\sqrt{3.63\times10^{-4}}=0.038$, is observed. It does not require a constant step, although an irregular one can increase it: with the grid points of the $h=0.008\,\tau$ run displaced at random by up to 20% of the step, 240 draws gave errors of both signs, with a spread of about $8\times10^{-3}$ and extremes of $2$ to $3\times10^{-2}$ in size depending on the draw, still far below the error $14.4$ of $f_{\rm dir}$ on the regular grid. The $h^5$ law of $f_{\rm dir}$ is likewise observed for this symmetric mode and is not derived.

In the one adaptive run made here the cancellation survived. DOP853 with relative tolerance $10^{-8}$ and absolute tolerance $10^{-11}$ gave errors $+2.8\times10^{-2}$ (direct) and $-1.7\times10^{-3}$ (invariant) in 5978 calls, where RK4 at $h=0.008\,\tau$ needed 16000 for similar invariant accuracy. The case for the constant step rests on tabulated coefficients, vectorization and a known damping law.

Frames at $h=0.004\,\tau$, $|s|<16$ (here and below, errors are again relative to the exact $f(\infty)$):

| $n$ | peak $f_n$ | $\max(Q_n/2W_n)^2$ | error of $f_{\rm dir}$ |
|---|---|---|---|
| 0 | $3.63\times10^{-4}$ | $3.57\times10^{-4}$ | $4.5\times10^{-1}$ |
| 1 | $7.77\times10^{-7}$ | $7.48\times10^{-7}$ | $1.5\times10^{-2}$ |
| 2 | $3.16\times10^{-8}$ | $2.84\times10^{-8}$ | $1.0\times10^{-3}$ |
| 3 | $7.25\times10^{-10}$ | $6.21\times10^{-10}$ | $1.2\times10^{-4}$ |
| 4 | $8.76\times10^{-11}$ | $6.49\times10^{-11}$ | $2.8\times10^{-5}$ |

The error of $f_{\rm inv}$ stays between $-6.2$ and $-6.4\times10^{-5}$, as expected of tail damping, since $W_n$ has the same asymptotic value in every frame. The direct value is frozen once $Q_n=0$ and escapes that damping; in frame 4 it is the more accurate one. In each frame the integrated $g$ at $s=0.3$ is tested against the rotated hypergeometric state. On the window $|s|<8$ at $h=0.002\,\tau$, the errors of $f_{\rm inv}$ are $-9.1\times10^{-2}$, $+5.4\times10^{-4}$, $-3.7\times10^{-6}$ in frames 0, 2, 4, with window bounds $0.13$, $7.4\times10^{-4}$, $4.3\times10^{-6}$; the last error also contains a step error that the bound omits.

## Pair density

Each created electron marks one pair, so $n=2\int f\,d^3p/(2\pi)^3$. With $d^3p=\pi\,d(p_\perp^2)\,dp_\parallel$, $p=p_\parallel/c$, $q=p_\perp^2/c^2$, and $f$ even in $p$ (the sign change swaps $\mu$ and $\nu$),
$$n=\frac{2\cdot\pi\cdot2}{8\pi^3}\,c^3I=\frac{c^3I}{2\pi^2},\qquad I=\int_0^\infty\!dp\int_0^\infty\!dq\,f .$$
Quadrature of the closed form gives $I=1.4821\times10^{-16}$. Since $1/c$ is the reduced Compton length, $n=1.4821\times10^{-16}/[2\pi^2(3.861593\times10^{-3})^3]=1.3039\times10^{-10}$ Å$^{-3}$, or $1.932\times10^{-11}$ bohr$^{-3}$. A $12\times10$ Gauss–Legendre set of modes on $p\le1.2$, $q\le1$, integrated in frame 3 with $h=0.005\,\tau$ on $|s|<8$, gives $1.3038\times10^{-10}$ Å$^{-3}$, lower by $6\times10^{-5}$ of the reference.

## Failure modes

For $f>\frac12$ the other root $1-f_{\rm inv}$ applies, as in the strong pulse above, and near $f=\frac12$ the root is ill-conditioned because $df/d|g|^2=1/(4\sqrt{1-|g|^2})$ diverges. There no cancellation occurs and $f_{\rm dir}$ should be returned.

While the peak lies far above $f(\infty)$, a further frame lowers it if it lowers the maximum of $|Q_n/W_n|$; the ratio need not be very small, since a factor of 0.32 from frame 3 to frame 4 still lowers the peak by 8. The window error follows the edge values of $|Q_n/W_n|$ instead, and these can keep falling after the maximum has begun to rise. The peak cannot fall below $f(\infty)$, the gains per frame are uneven (468, 25, 44, 8), and the excess of the peak over its adiabatic estimate grows from 2% to 35%. This suggests, without proof, an asymptotic iteration with an optimal order; nothing is shown beyond $n=4$. For $W\tau\lesssim2$ the tail factor $2/(W\tau)$ is not small, so the frames do not shorten the window. Strong fields with $Q\gtrsim W$ were not tested in rotated frames.

A field with a jump in $E$, or an interpolated table with a jump in a higher derivative, has no Taylor coefficients there. If $Q_n$ is the lowest coefficient that jumps ($n=0$ for a jump in $E$), the jump creates a homogeneous piece $|g|\approx|\Delta Q_n|/W_n$ by the window argument. The angle $\varphi_n$ then jumps as well, $Q_{n+1}$ contains a delta function that tabulated values miss, and higher frames lose the piece: for the example pulse cut off at $s=1$ the true $|g|$ is $1.00\times10^{-2}$, which frame 0 reproduces, while frame 1 returns $8.1\times10^{-4}$. For a real jump in the field the piece is part of the true result; for a jump made by interpolation it is an error and must stay far below $|g(\infty)|$.

With back-reaction, $E(t)$ depends on the current of all modes, so the modes couple and the coefficients cannot be tabulated in advance. In an inhomogeneous field the reduction to a two-level problem per canonical momentum, as derived here, no longer holds. A magnetic field also breaks it in general. A constant homogeneous field $B$ parallel to $E$ is an exception: the transverse part of $H$ still anticommutes with $\alpha_z$, and each Landau level $\ell=0,1,\dots$ gives a two-level problem with $\varepsilon^2=c^4+2\ell Bc^2$.

## Numbers as computed

```
equivalence, k=0.7-5exp(-s^2/2)sin(2s+0.4), transverse (0.8,-0.5), mass 2 (dimensionless)
 s=-1.0: f Dirac 0.018619342 Bogoliubov 0.018619342 Vlasov 0.018619342; u 0.186351 memory 0.186351
 s= 0.5: f Dirac 0.241692369 Bogoliubov 0.241692369 Vlasov 0.241692369; u 0.147466 memory 0.147466
 s= 7.0: f Dirac 0.521032223 Bogoliubov 0.521032223 Vlasov 0.521032223; u 0.829673 memory 0.829673
E0 = 1.000e+07 V/A, c tau = 0.04 A, E_c = 1.32329e+08 V/A, E0/E_c = 0.075569
m c^2 = 510999.0 eV, c E0 tau = 400000.0 eV, omega(inf) = 648937.5 eV
reduced Compton length = 3.861593e-03 A, Keldysh gamma = 1.27750
m c^2 tau = 10.35842, lam = 8.10837, mu = nu = 6.57728, W tau(0) = 20.7168, W tau(inf) = 26.3091
exact f(inf), p=0: 1.6989691e-14, ln f = -31.7062, |g(inf)| = 2.60689e-07
constant-field value exp(-pi E_c/E0) = 8.81873e-19
p_par=0.3 mc, p_perp=0.2 mc: RK4 1.439629e-15, closed form 1.439629e-15
frame 0, window |s|<16, RK4: step h/tau, relative error direct f, invariant f
 h=0.008: +1.437e+01  -2.128e-03
 h=0.004: +4.492e-01  -6.247e-05
 h=0.002: +1.402e-02  -1.670e-06
1000 extra tail steps, y = W h = 0.21047: change of f -1.2000e-03, predicted -1.2000e-03
DOP853 rtol 1e-8 atol 1e-11, 5978 calls: rel. error direct +2.843e-02, invariant -1.742e-03
h=0.004, |s|<16: frame, peak f, max (Q/2W)^2, peak/f(inf), rel. error direct, invariant
 n=0: 3.6329e-04 3.5692e-04 2.138e+10 +4.492e-01 -6.247e-05
 n=1: 7.7652e-07 7.4803e-07 4.571e+07 +1.525e-02 -6.270e-05
 n=2: 3.1625e-08 2.8383e-08 1.861e+06 +1.029e-03 -6.302e-05
 n=3: 7.2465e-10 6.2131e-10 4.265e+04 +1.238e-04 -6.344e-05
 n=4: 8.7645e-11 6.4858e-11 5.159e+03 +2.781e-05 -6.393e-05
hypergeometric state at s=0.3: f = 2.589737e-04, u = -1.628918e-03, v = 3.213990e-02
late start s=-4: final |g| = 2.4511e-05, Q/W at start = 2.4758e-05
tail factor at s=-8: Q1/Q0 = 0.07602, 2/(W tau) = 0.07602
window |s|<8, h=0.002, frame 0: rel. error -9.123e-02, window bound 1.315e-01
window |s|<8, h=0.002, frame 2: rel. error +5.393e-04, window bound 7.365e-04
window |s|<8, h=0.002, frame 4: rel. error -3.712e-06, window bound 4.255e-06
integral of f dp dq: 120 modes (frame 3, h=0.005, |s|<8) 1.48200e-16, closed form 1.48210e-16
pair density: ODE 1.30383e-10 A^-3, closed form 1.30391e-10 A^-3
pair density converted: 1.93219e-11 bohr^-3
```
